# The Indium Fraction at Which the 002 Reflection of InGaAs Vanishes

## The problem

A thin layer of $\mathrm{In}_x\mathrm{Ga}_{1-x}\mathrm{As}$ is grown on GaAs (001). Its 002 reflection is called quasi-forbidden: it is weak because waves from the group-III atoms and from the arsenic atoms arrive in antiphase and nearly cancel. Replacing gallium by indium changes one of the two contributions.

Approximate each atomic form factor, the scattering amplitude of an atom in units of that of one free electron, by the atomic number: 31 for Ga, 33 for As and 49 for In. At which indium fraction $x$ does the 002 structure factor vanish? How does the intensity vary around that composition, and how far can the answer be trusted for a real layer?

The crystal has the zincblende structure, and indium and gallium share the group-III sites at random. Scattering is kinematical, which means that each atom sees the undisturbed incident wave and scatters once.

## A first estimate by scaling

Two relative differences decide the answer. Gallium falls short of arsenic by 2 electrons out of about 32, a relative deficit of about $1/16$. Indium lies one row lower in the periodic table and scatters more strongly than gallium by roughly one half. If a fraction $x$ of the gallium is replaced, the group-III sublattice gains a relative amount of about $x/2$. The gain makes up the deficit when

$$
\frac{x}{2}\sim\frac{1}{16},\qquad x\sim\frac18\approx0.13 .
$$

The estimate shows that a small indium content suffices, because the deficit is small and each indium atom brings a large excess. It assumes that the two sublattices are in exact antiphase and that the mean scattering of the group-III sites is what counts. Both assumptions need proof.

## The exact solution for $f=Z$

### Sum over the cubic cell

Let $\mathbf r_j$ be the position of atom $j$ in units of the cell edges, and let $f_j$ be its form factor. With a positive sign in the phase, the structure factor per cubic cell is

$$
F_{hkl}=\sum_{j=1}^{8} f_j\,e^{2\pi i(hx_j+ky_j+lz_j)} .
$$

Put a group-III atom at the origin. The four group-III sites are then

$$
(0,0,0),\quad(0,\tfrac12,\tfrac12),\quad(\tfrac12,0,\tfrac12),\quad(\tfrac12,\tfrac12,0),
$$

and each arsenic site is one of these displaced by $(\tfrac14,\tfrac14,\tfrac14)$. The displacement multiplies every arsenic term by the same phase factor, so the sum factorizes:

$$
F_{hkl}=S_{hkl}\left[\langle f_{\rm III}\rangle+f_{\rm As}\,e^{i\pi(h+k+l)/2}\right].
$$

Here $S_{hkl}$ is the sum of the phase factors of the four group-III sites, and $\langle f_{\rm III}\rangle$ is the mean form factor on those sites.

For 002 only the third coordinate enters. Its values 0 and $\tfrac12$ give the phases $0$ and $2\pi$, so all four terms equal 1 and $S_{002}=4$. The arsenic factor is $e^{i\pi}=-1$. Hence

$$
F_{002}=4\left(\langle f_{\rm III}\rangle-f_{\rm As}\right).
$$

This is the antiphase assumed in the estimate. Another choice of origin multiplies $F$ by a common phase factor and leaves the zero where it is.

For 004 the arsenic factor is $e^{2\pi i}=+1$, and the two contributions add. The 004 reflection is therefore strong, while 002 measures a difference.

### Why the mean form factor is enough

In a random alloy no two cells need be alike. At the 002 reflection, however, the phase of every group-III site in the crystal is a multiple of $2\pi$. For $N$ group-III sites, of which $N_{\rm In}$ hold indium, their total amplitude is

$$
\sum_{j=1}^{N}f_j=N_{\rm In}f_{\rm In}+(N-N_{\rm In})f_{\rm Ga}.
$$

The arrangement has dropped out. Division by $N$, with $x=N_{\rm In}/N$, gives

$$
\langle f_{\rm III}\rangle=(1-x)f_{\rm Ga}+x f_{\rm In}.
$$

This holds for atoms on their ideal sites; displacements are considered below. The atom-by-atom sum was tested in supercells with 864 group-III sites holding 0, 48, 96, 192 or 400 indium atoms, in three random arrangements each. Every sum agreed with the formula derived next.

### The zero

Insert the atomic numbers:

$$
\begin{aligned}
F_{002}&=4\left[31(1-x)+49x-33\right]\\
&=4\left[31+18x-33\right]\\
&=72x-8 ,
\end{aligned}
$$

in electrons per cubic cell. Setting this to zero gives

$$
x_0=\frac{8}{72}=\frac19\approx0.111 .
$$

In terms of form factors the same condition reads

$$
x_0=\frac{f_{\rm As}-f_{\rm Ga}}{f_{\rm In}-f_{\rm Ga}} .
$$

The numerator is the deficit to be made up, and the denominator is the gain per substitution. A zero needs a ratio between 0 and 1. Aluminium, with atomic number 13, fails this condition: replacing gallium by aluminium enlarges the deficit, and $F_{002}=-8-72x$ has no zero at positive $x$.

### Intensity around the zero

For pure GaAs, $F_{002}=-8$. The layer's squared structure factor relative to that of GaAs is

$$
I_{\rm rel}(x)=\left(\frac{72x-8}{-8}\right)^2=(1-9x)^2 .
$$

The amplitude crosses zero linearly, so the intensity has a parabolic minimum. A measured intensity does not reveal the sign of $F$. Two compositions $x$ and $x'$ give equal intensity if $1-9x'=-(1-9x)$, that is, if

$$
x'=\frac29-x .
$$

Take $x=0.15$. Then $F_{002}=72(0.15)-8=2.80$ electrons, and $I_{\rm rel}=(2.80/8)^2=0.1225$. The partner composition is $0.2222-0.15=0.0722$, where $F_{002}=-2.80$ electrons. The 002 intensity alone cannot distinguish these two layers. The position of the peak can, since the lattice constant depends on $x$. Above $x=2/9$ the partner would be negative and the ambiguity disappears.

At $x_0$ the two sublattices scatter equally, with 33 electrons per site. The 004 structure factor is then $4(33+33)=264$ electrons. The layer still diffracts strongly. With $f=Z$, the reflections lost at $x_0$ are 002 and all others with even indices and $h+k+l=4n+2$, where $n$ is an integer, because they share the arsenic factor $-1$.

### What remains when the Bragg peak is gone

The mean scattering of the two sublattices is equal at $x_0$, but individual group-III sites still carry 31 or 49 electrons. This disorder scatters between the Bragg points. Choose such a point, at which the phase factors $e^{i\phi_j}$ of the group-III sites sum to zero, as do those of the arsenic sites. The arsenic amplitude vanishes, and subtracting the mean from each group-III site changes nothing:

$$
A=\sum_j\left(f_j-\langle f_{\rm III}\rangle\right)e^{i\phi_j}.
$$

For independent occupation, products of deviations on different sites average to zero. The squared deviations remain, so the mean intensity per group-III site is the variance of $f_j$. A site deviates by $(1-x)\Delta$ with probability $x$ and by $-x\Delta$ with probability $1-x$, where $\Delta=f_{\rm In}-f_{\rm Ga}$. Therefore

$$
\frac{\langle|A|^2\rangle}{N}=x(1-x)^2\Delta^2+(1-x)x^2\Delta^2=x(1-x)\Delta^2 .
$$

At $x_0$ with $\Delta=18$ this is $\tfrac19\cdot\tfrac89\cdot324=32.0$ electrons squared. Averaging 3000 random supercells at the point $(0,0,2+\tfrac16)$ also gave 32.0; the sampling error is about 2%, so the agreement in the third digit is accidental. This value holds for atoms on ideal sites; the static displacements of a real alloy change the diffuse scattering near 002. The diffuse intensity grows as $N$, whereas a Bragg peak with nonzero $F$ grows as $N^2$. The vanishing of 002 thus means the loss of a sharp peak, not the absence of all scattering.

## Comparison of the estimate with the solution

The estimate $1/8$ exceeds $1/9$ by 12.5% of the latter. The difference can be traced. Relative to gallium, the deficit is $2/31=0.0645$, and the estimate used $0.0625$, which is 3% too low. The gain per substitution is $18/31=0.581$, and the estimate used $0.5$, which is 14% too low. The second error dominates, and because the gain stands in the denominator, it makes $x$ too large. The scaling argument had the right structure, with a rounded value for the strength of indium.

Both results share the approximation $f=Z$. For a real layer this matters more than the difference between them.

## How good is $f=Z$?

### The scattering vector of a strained layer

The form factor equals $Z$ for forward scattering. To judge it at 002, the length $q$ of the scattering vector is needed. Rough lattice constants are 0.565 nm for GaAs and 0.606 nm for InAs. Linear interpolation to $x=1/9$ gives the relaxed value

$$
a_{\rm r}=0.565+\frac{0.606-0.565}{9}=0.5696\ \text{nm}.
$$

A coherent layer takes the in-plane lattice constant $a_{\rm s}$ of the substrate. Its surface is free of normal stress, so $C_{11}\varepsilon_\perp+2C_{12}\varepsilon_\parallel=0$, where $\varepsilon_\parallel=(a_{\rm s}-a_{\rm r})/a_{\rm r}$. With the rough ratio $2C_{12}/C_{11}=0.9$, the lattice constant along the growth direction is

$$
a_\perp=a_{\rm r}(1+\varepsilon_\perp)=a_{\rm r}+0.9\,(a_{\rm r}-a_{\rm s})=0.5737\ \text{nm}.
$$

In the average structure arsenic stays midway between neighbouring group-III planes, so the strain preserves the antiphase. The 002 plane spacing is $a_\perp/2$, which gives $q=4\pi/a_\perp=21.9\ \text{nm}^{-1}$. For X-rays of wavelength $\lambda=0.154$ nm, Bragg's law $\sin\theta=\lambda/a_\perp$ puts the layer peak at $15.57^\circ$ and the GaAs peak at $15.82^\circ$.

### Form factors at this scattering vector

For a spherical electron density $\rho(r)$, averaging the phase over all directions gives

$$
f(q)=\int_0^\infty4\pi r^2\rho(r)\,\frac{\sin qr}{qr}\,dr .
$$

At $q=0$ the last factor is 1 and $f=Z$. For $q>0$ it is smaller than 1 at every $r>0$, so $f<Z$: waves from different parts of the atom no longer add fully in phase.

Hartree–Fock densities of spherically averaged free atoms give 25.84 electrons for Ga, 27.16 for As and 41.08 for In. The averaging spreads the valence $p$ electrons evenly over the three orbitals and both spins, which is not the Hartree–Fock ground state of these open-shell atoms. This level of theory also leaves out electron correlation, relativity and the redistribution of charge by bonding. With these values the zero moves to

$$
x_0=\frac{27.16-25.84}{41.08-25.84}=\frac{1.32}{15.24}\approx0.086 .
$$

The last digit follows from the unrounded form factors, but it is not reliable. A denser basis changes the form factors by 0.01 electron at most, whereas spin-unrestricted Hartree–Fock, with the three $4p$ electrons of arsenic parallel, raises $f_{\rm As}$ to 27.25, leaves Ga and In nearly unchanged and puts the zero at 0.092. The free-atom result is thus about 0.09, roughly 0.02 below $1/9$. Each form factor has dropped by less than 20%, but a common reduction factor would have cancelled. What matters is that the As–Ga difference keeps 66% of its forward value (70% in the spin-unrestricted calculation) while the In–Ga difference keeps 85%. The numerator of $x_0$ therefore shrinks more than the denominator, and the zero moves to a smaller indium fraction.

Using the relaxed lattice constant instead of $a_\perp$ changes the fraction by only $-0.0002$. Strain matters for the peak position, but hardly for the zero.

### Displacements and dispersion

Thermal motion and the different In–As and Ga–As bond lengths displace atoms from their ideal sites. For Gaussian displacements with mean square $\langle u^2\rangle$ along the scattering vector, the mean phase factor is $e^{-q^2\langle u^2\rangle/2}$. A factor common to both sublattices does not move the zero; a difference does. Assume that arsenic has an excess $\langle u^2\rangle$ of $2\times10^{-5}\ \text{nm}^2$. The exponent is then about $-0.0048$, arsenic loses about 0.13 electron, and the zero shifts by $-0.13/15.24\approx-0.009$.

Bound electrons also respond differently from free ones, which adds a real and an imaginary correction to each form factor. Suppose that the real correction of arsenic exceeds a common value for Ga and In by 0.3 electron. The zero shifts by $+0.3/15.24\approx+0.020$. The opposite sign of the difference would reverse the shift.

An imaginary difference has another effect. If it is 0.2 electron, the real part can be tuned to zero but the imaginary part remains. The minimum intensity relative to GaAs is then

$$
\frac{0.2^2}{1.32^2+0.2^2}\approx0.02 .
$$

The reflection becomes very weak without vanishing. The displacement and dispersion values are assumed sizes, not data for this alloy. At 0.154 nm the corrections of Ga and In are not in fact equal: the imaginary one is about 5 electrons for In and about 1 for Ga and As, so the imaginary difference itself changes with $x$. The real corrections of Ga and In differ as well, by more than one electron. The assumed sizes serve only to show that a fraction of an electron matters when the quantity of interest is a difference of about one electron.

### Fast electrons

The 002 reflection is also used in electron microscopy, where the condition is different. Fast electrons scatter from the electrostatic potential $\varphi$ of nucleus and electrons together. Fourier transformation of Poisson's equation gives

$$
q^2\tilde\varphi(q)=\frac{e}{\varepsilon_0}\left[Z-f(q)\right].
$$

In the first Born approximation the scattering amplitude is proportional to $\tilde\varphi(q)$, hence to $(Z-f)/q^2$. Setting $f=Z$ would remove the scattering altogether, so that approximation cannot be used here. The Hartree–Fock values give $Z-f=5.16$ for Ga, 5.84 for As and 7.92 for In. The common factor $1/q^2$ cancels, and

$$
x_0^{\rm el}=\frac{5.84-5.16}{7.92-5.16}=\frac{0.68}{2.76}\approx0.25 .
$$

With the spin-unrestricted value $Z-f=5.75$ for As the fraction drops to about 0.215, so the second digit is not settled; the result is roughly twice the fraction for $f=Z$. It is also more sensitive: an error of 0.1 electron in $f_{\rm As}$ moves it by $0.1/2.76\approx0.04$, compared with $0.1/15.24\approx0.007$ for X-rays. Bonding, which free atoms omit, could therefore matter considerably here. Displacements act as well: the excess $\langle u^2\rangle$ assumed above would shift the electron zero by $-0.0048\times5.84/2.76\approx-0.01$.

## The result beside a real layer

Strained InGaAs layers on GaAs with indium fractions of roughly 0.1 to 0.2 are used as quantum wells, and $1/9$ lies in this range. Replacing $f=Z$ by free-atom form factors moves the X-ray result from 0.111 to about 0.09. The assumed dispersion difference would move it by 0.02; this is an illustrative size, and the actual shift depends on the corrections of all three elements at the wavelength used. The value $1/9$ answers the stated problem and locates the minimum roughly; it should not serve as a composition standard to better than a few hundredths.

A quantum well can also break the assumption that its peak stands alone. A layer of thickness $t$ has a peak of width about $2\pi/t$ in $q$. Since $q=(4\pi/\lambda)\sin\theta$, the corresponding angular width is

$$
\Delta\theta\approx\frac{\lambda}{2t\cos\theta}.
$$

This equals the peak separation of $0.245^\circ$, or 0.0043 rad, at $t\approx19$ nm, which is comparable with the thickness at which such a layer begins to relax (roughly 12 nm uncapped and 30 nm buried by the Matthews–Blakeslee estimate). In thinner layers the layer amplitude $A_{\rm l}$ and the substrate amplitude $A_{\rm s}$ overlap strongly. Near $x_0$ the same holds for thicker layers, because $A_{\rm l}$ is small there: with $f=Z$ and $x=0.10$ the substrate tail still equals the layer amplitude at $t=40$ nm. The intensity is then

$$
|A_{\rm s}+A_{\rm l}|^2=|A_{\rm s}|^2+|A_{\rm l}|^2+2\,\mathrm{Re}(A_{\rm s}^*A_{\rm l}).
$$

The last term is linear in $A_{\rm l}$. At the layer's Bragg point $A_{\rm l}$ is proportional to $F_{002}$, so the term changes sign with it. Away from that point the two sublattices are no longer in exact antiphase, and part of $A_{\rm l}$ keeps its sign. Interference can thus distinguish $x$ from its partner $2x_0-x$ (that is, $2/9-x$ for $f=Z$), which the intensity of an isolated peak cannot do. The analysis must in that case model the layer and substrate together. The numerical output lists the main computed values.

## Computed values

```
Atomic numbers Ga, As, In: 31 33 49
Vanishing In fraction, f = Z: 0.1111
F002 of GaAs, f = Z: -8.0 electrons per cell
F004 at vanishing fraction, f = Z: 264.0 electrons per cell
Example In fraction: 0.15
F002 there: 2.80 electrons
002 intensity relative to GaAs there: 0.1225
Other In fraction with same intensity: 0.0722
Diffuse intensity per III site, sampled: 32.0 electrons^2
Diffuse intensity, formula: 32.0 electrons^2
Rough lattice constant GaAs: 0.565 nm
Rough lattice constant InAs: 0.606 nm
Rough elastic ratio 2C12/C11: 0.9
X-ray wavelength: 0.154 nm
Relaxed lattice constant at x = 1/9: 0.5696 nm
Strained a_perp at x = 1/9: 0.5737 nm
Bragg angle 002, layer: 15.57 degrees
Bragg angle 002, GaAs: 15.82 degrees
Scattering vector q of layer 002: 21.91 1/nm
Hartree-Fock f(q) of Ga: 25.84 electrons
Hartree-Fock f(q) of As: 27.16 electrons
Hartree-Fock f(q) of In: 41.08 electrons
f_As - f_Ga at q: 1.32 electrons
f_In - f_Ga at q: 15.24 electrons
As-Ga difference kept, relative to q = 0: 0.66
In-Ga difference kept, relative to q = 0: 0.85
Vanishing fraction, X-rays, HF atoms, strained: 0.086
Change if layer is relaxed: -0.00022
Vanishing fraction, fast electrons, HF atoms: 0.247
Assumed excess As displacement squared: 2.0e-05 nm^2
Shift of X-ray fraction from displacement: -0.0085
Assumed real dispersion difference As-III: 0.3 electrons
Shift of X-ray fraction from it: +0.0197
Assumed imaginary difference As-III: 0.2 electrons
Minimum 002 intensity relative to GaAs: 0.0225
```
